# Zeeman levels of the fourfold valence edge and the heavy-hole splitting

**Q.** A conduction electron has a g factor and two spin levels. The top of the valence band in germanium or GaAs has four states. What fixes their response to a magnetic field? I would guess spin, with a factor near 2.

**A.** Spin is one part. The edge states also carry an orbital moment, and remote bands determine its size. Take three real orbital functions $X,Y,Z$, which transform like $x,y,z$, each with two spin states. Let the electron charge be $-e$ and define $\mathbf k=(\mathbf p+e\mathbf A)/\hbar$, which acts on the slowly varying envelope. Then

$$\hbar^2[k_x,k_y]=e[p_x,A_y]+e[A_x,p_y]=-i\hbar e(\partial_xA_y-\partial_yA_x),$$

so $[k_x,k_y]=-ieB_z/\hbar$. The components of $\mathbf k$ do not commute, and the orbital moment comes from this.

**Q.** How can a commutator produce a moment?

**A.** Through the order of factors in second-order $\mathbf k\cdot\mathbf p$ theory. An edge state $j$ at energy $E_v$ admixes a remote state $l$ at $E_l$ with amplitude $(\hbar/m)\langle l|\mathbf p|j\rangle\cdot\mathbf k/(E_v-E_l)$. A second factor $(\hbar/m)\langle i|\mathbf p|l\rangle\cdot\mathbf k$, to the left of the first, returns it to edge state $i$. For $i=X$, $j=Y$, the twofold rotations about the cube axes leave

$$H_{XY}=a_1k_xk_y+a_2k_yk_x,$$

$$a_1=\frac{\hbar^2}{m^2}\sum_l\frac{\langle X|p_x|l\rangle\langle l|p_y|Y\rangle}{E_v-E_l},\qquad a_2=\frac{\hbar^2}{m^2}\sum_l\frac{\langle X|p_y|l\rangle\langle l|p_x|Y\rangle}{E_v-E_l}.$$

I neglect spin-orbit splitting of the remote bands, so these sums do not depend on spin. With $N=a_1+a_2$ and $K=a_1-a_2$,

$$H_{XY}=\frac N2(k_xk_y+k_yk_x)+\frac K2[k_x,k_y].$$

The first term is ordinary band dispersion. The second vanishes without a field; with one it equals $-ieKB_z/2\hbar$. For functions that transform like $x$ and $y$, $L_z=-i(x\partial_y-y\partial_x)$ gives $L_zY=-iX$, hence $(L_z)_{XY}=-i$. The second term is therefore $K(e/2\hbar)B_z(L_z)_{XY}$. The other pairs follow by cyclic permutation, and the sum is $K(e/2\hbar)\,\mathbf L\cdot\mathbf B$, with $\mathbf L$ in units of $\hbar$.

**Q.** That leaves an unknown constant $K$. Where does the usual parameter $\kappa$ enter?

**A.** It is another name for $K$:

$$K=-\frac{\hbar^2}{2m}(6\kappa+2).$$

With $\mu_B=e\hbar/2m$, the orbital term becomes

$$-\frac{\hbar^2}{2m}(6\kappa+2)\frac{e}{2\hbar}\mathbf L\cdot\mathbf B=-(3\kappa+1)\mu_B\,\mathbf L\cdot\mathbf B.$$

Adding the spin moment, with free factor 2, gives in electron energy

$$H_Z=-(3\kappa+1)\mu_B\,\mathbf L\cdot\mathbf B+2\mu_B\,\mathbf S\cdot\mathbf B.$$

**Q.** This acts on six states, and you promised four.

**A.** Spin-orbit coupling separates $J=3/2$ (four states) from $J=1/2$ (two). If that separation is much larger than $\mu_BB$, keep the matrix elements within $J=3/2$. Inside one such multiplet every vector operator is proportional to $\mathbf J$, by the Wigner–Eckart theorem, and one state fixes the factor. The state $m=3/2$ has $L_z=1$, $S_z=1/2$ and $J_z=3/2$, so $\mathbf L\to\tfrac23\mathbf J$ and $\mathbf S\to\tfrac13\mathbf J$. Then

$$-(3\kappa+1)\frac23+2\cdot\frac13=-2\kappa-\frac23+\frac23=-2\kappa,$$

$$H_Z=-2\kappa\mu_B\,\mathbf J\cdot\mathbf B.$$

The component of $\mathbf J$ along $\mathbf B$ has eigenvalues $m=\pm3/2,\pm1/2$ for any field direction. The levels are

$$E_m=-2\kappa\mu_BB\,m,$$

that is $\mp3\kappa\mu_BB$ for $m=\pm3/2$ and $\mp\kappa\mu_BB$ for $m=\pm1/2$. The outer pair, called heavy-hole, splits by $6\kappa\mu_BB$; the inner, light-hole pair splits by $2\kappa\mu_BB$. In hole energy all signs reverse and the splittings stay.

**Q.** You chose the "+2" in the definition of $\kappa$ to make this tidy. Is there any content left?

**A.** The "+2" is a convention that absorbs the spin contribution. The content is that one constant governs all four levels, that they are equally spaced, and that their energies do not depend on field direction. Cubic symmetry alone would also allow $-2q\mu_B(J_x^3B_x+J_y^3B_y+J_z^3B_z)$, which breaks the last two properties. It is absent here because the remote sums were taken independent of spin.

The constant can also be computed. Keep one remote $s$ band at $E_g$ above the edge, with $\langle s|p_x|X\rangle=\langle s|p_y|Y\rangle=p$ and $E_P=2|p|^2/m$. Since $\langle X|p_y|s\rangle=0$, $a_2=0$, and

$$K=a_1=-\frac{\hbar^2}{m^2}\frac{|p|^2}{E_g}=-\frac{\hbar^2}{2m}\frac{E_P}{E_g}.$$

Comparison with the definition gives $6\kappa+2=E_P/E_g$, or

$$\kappa=\frac{E_P}{6E_g}-\frac13.$$

Without coupling, $\kappa=-1/3$: the orbital moment vanishes and the spin alone gives $-2\kappa=2/3$. A free atomic $p$ shell instead has the moment term $\mu_B(\mathbf L+2\mathbf S)\cdot\mathbf B$. That requires $-(3\kappa+1)=1$, so $\kappa=-2/3$ and $-2\kappa=4/3$, the Landé factor. A strongly coupled $s$ band above the edge reverses the sign of the response.

**Q.** Can this formula for $\kappa$ be tested without putting $\kappa$ in?

**A.** Yes. Take $E_P=20$ eV, $E_g=1$ eV and a split-off energy of 0.5 eV, for which the formula gives $\kappa=20/6-1/3=3$. An eight-band calculation keeps the $s$ band explicitly and contains no $\kappa$. At 1 mT and $k_z=0$, its four edge levels with total angular momentum $5/2$ (Landau index plus $m$) are $-92.544$, $-55.137$, $5.804$ and $5.878$ in units of $\mu_BB$. The four-band model with $\kappa=3$ reproduces them to about 0.001 of that unit. Raising $\kappa$ by $1/3$ spoils the agreement by up to 0.718.

**Q.** Those levels look nothing like $\pm3\kappa$ and $\pm\kappa$. Have you not just refuted your own result?

**A.** They show what the result covers. $E_m$ is the spectrum of the Zeeman operator alone. In a field, $k_x$ and $k_y$ cannot both vanish, because they do not commute. The kinetic energy is then quantized in steps set by $(\hbar^2/2m)(2eB/\hbar)=2\mu_BB$ times band parameters. This is also linear in $B$, so lowering the field does not make it negligible.

For numbers, choose model inputs of roughly germanium's size: $\gamma_1=13.4$, $\gamma_2=4.2$, $\gamma_3=5.7$, $\kappa=3.4$. With $\mu_B=0.05788$ meV/T, the Zeeman operator at 1 T gives

$$3\kappa\mu_BB=3(3.4)(0.05788)=0.590\ \text{meV},\qquad \kappa\mu_BB=0.197\ \text{meV}.$$

The heavy-hole splitting is 1.181 meV and the light-hole splitting 0.394 meV. With kinetic energy included, the lowest four hole levels of unstrained bulk at $k_z=0$, for a field along a cube axis, are 0.253, 0.318, 0.383 and 0.547 meV. All are positive, and no pair among them is 1.181 meV apart. In unstrained bulk, "heavy-hole splitting" therefore names the $m=\pm3/2$ pair of the Zeeman operator, not a gap between adjacent levels.

**Q.** Then where could one find a splitting of $6\kappa\mu_BB$?

**A.** In a layer whose strain raises the light holes, in hole energy, far above the heavy holes, with $\mathbf B$ along the strain axis $z$. To see why, write the remaining dispersion with the Luttinger parameters. In hole energy,

$$H_{XX}=\frac{\hbar^2}{2m}\left[(\gamma_1+4\gamma_2)k_x^2+(\gamma_1-2\gamma_2)(k_y^2+k_z^2)\right],$$

cyclically for $Y$ and $Z$, and $N=-6\gamma_3\hbar^2/2m$ in electron energy. The heavy-hole states are $|{+\tfrac32}\rangle=-(X+iY)\!\uparrow\!/\sqrt2$ and $|{-\tfrac32}\rangle=(X-iY)\!\downarrow\!/\sqrt2$. In both, the diagonal kinetic energy is the average of $H_{XX}$ and $H_{YY}$:

$$\frac{\hbar^2}{2m}\left[(\gamma_1+\gamma_2)(k_x^2+k_y^2)+(\gamma_1-2\gamma_2)k_z^2\right].$$

The symmetric parts of $H_{XY}$ and $H_{YX}$ cancel in these averages. Both states thus have the same Landau ladder, and the Zeeman term splits each rung by $6\kappa\mu_BB$, with $+3/2$ higher in hole energy.

**Q.** You kept only diagonal terms. Confinement makes $k_z$ large, and it mixes heavy and light holes.

**A.** That mixing is the main correction. The light-hole state is $|{+\tfrac12}\rangle=\sqrt{2/3}\,Z\!\uparrow-(X+iY)\!\downarrow\!/\sqrt6$. The spin-up part gives, with $k_\pm=k_x\pm ik_y$ and $H_{XZ}=(\hbar^2/2m)\,6\gamma_3k_xk_z$,

$$\langle{+\tfrac32}|H|{+\tfrac12}\rangle=-\frac{1}{\sqrt3}(H_{XZ}-iH_{YZ})=-2\sqrt3\,\gamma_3\frac{\hbar^2}{2m}k_zk_-.$$

For $-3/2$ and $-1/2$ the magnitude is the same, with $k_+$ in place of $k_-$. In second order the first heavy-hole subband is lowered through light-hole subbands $s$. The shift contains $k_-k_+$ for $+3/2$ and $k_+k_-$ for $-3/2$. Their difference is $[k_-,k_+]=2i[k_x,k_y]=2eB/\hbar$, so

$$E_{+3/2}-E_{-3/2}=6\kappa\mu_BB-12\gamma_3^2\left(\frac{\hbar^2}{2m}\right)^2\frac{2eB}{\hbar}\sum_s\frac{|\langle s|k_z|1\rangle|^2}{E_{LH,s}-E_{HH,1}}.$$

Using $(\hbar^2/2m)(2eB/\hbar)=2\mu_BB$ and dividing by $\mu_BB$,

$$g=6\kappa-24\gamma_3^2\sum_s\frac{(\hbar^2/2m)|\langle s|k_z|1\rangle|^2}{E_{LH,s}-E_{HH,1}}.$$

The coupling to the opposite light-hole state, $+3/2$ with $-1/2$, is quadratic in $k_x,k_y$, so its second-order effect is of order $B^2$.

**Q.** How large is the subtraction in a real layer?

**A.** Take a hard-wall well 16 nm wide with a strain splitting of 50 meV. The first heavy-hole subband lies at 7.34 meV. Since this equals $(\hbar^2/2m)(\gamma_1-2\gamma_2)(\pi/16\ \text{nm})^2$ with $\gamma_1-2\gamma_2=5.0$, $\hbar^2/2m=38.1$ meV nm². By parity, $k_z$ connects subband 1 to even $s$. For $s=2$ the matrix element is 0.1667 nm$^{-1}$ in magnitude and the light hole lies at 178.09 meV, so this term is

$$24(5.7)^2\,\frac{38.1\times0.1667^2}{178.09-7.34}\approx4.8.$$

The terms $s=4$, 6 and 8 bring the sum to 5.13; all higher subbands together add only about 0.01, and the hard-wall values below keep subbands up to $s=8$. Hence $g\approx20.40-5.13=15.27$. Diagonalizing these eight subbands and the Landau levels together at 0.01 T gives 15.26, which tests the second-order formula. At 1 T it gives 14.78, because terms beyond linear order in $B$ have grown. The splitting is then 0.855 meV, 28% below the leading value of 1.181 meV.

**Q.** So $6\kappa$ is not accurate even here. Is it the limit of anything?

**A.** Within this four-band model it is the limit of large strain splitting at fixed width, since the denominators then grow without bound. As a mathematical test, an unphysical splitting of 50 eV gives $g=20.38$ at 0.01 T, against $6\kappa=20.40$.

Making an unstrained well narrower or wider does not have this effect. There, $|\langle s|k_z|1\rangle|^2$ and the energy denominators both scale as the inverse square of the width, so the second-order subtraction does not depend on width.

**Q.** What if the field lies in the plane of the layer? Your Zeeman operator was isotropic.

**A.** The operator is, but strain has chosen an axis. For $\mathbf B$ along $x$ the hole operator is $hJ_x$, with $h=2\kappa\mu_BB=0.394$ meV at 1 T. $J_x$ changes $m$ by one, so it takes three steps to connect $+3/2$ to $-3/2$. The matrix elements are $\sqrt3/2$, $1$ and $\sqrt3/2$, and both intermediate states lie $\Delta$ above. The effective coupling is $3h^3/4\Delta^2$, and the splitting is twice that:

$$\frac{3h^3}{2\Delta^2}=\frac{3(0.394)^3}{2(50)^2}\ \text{meV}\approx0.037\ \mu\text{eV}.$$

This uses the strain splitting $\Delta=50$ meV alone, without confinement. For a hole at rest in the plane, the linear splitting from $\kappa$ has vanished.

**Q.** Then the cubic term you dropped may matter after all.

**A.** For an in-plane field it does. $J_x^3$ connects $\pm3/2$ directly, with element $(\sqrt3/2)(1)(\sqrt3/2)=3/4$, so the splitting is $2\times2q\mu_BB\times3/4=3q\mu_BB$. With a rough $q=0.07$ this is about 12 μeV at 1 T, far above the $\kappa$ contribution for a hole at rest in the plane. Neglecting $q$ is unsafe there. In an occupied channel the holes also move in the plane. That motion mixes heavy and light holes and restores a splitting linear in $B$, which grows as the square of the in-plane wavevector while that wavevector is small, depends on its direction, and can exceed the $q$ term. It is not included in these two estimates.

For a field along the growth axis, taken as a cube axis, the extra splitting is $2q\mu_BB\,[2(3/2)^3]=\tfrac{27}{2}q\mu_BB$. It adds 0.945 to $g$, about 5% of $6\kappa$. With it, the full calculation at 1 T gives 15.72.

**Q.** Does this describe a device someone might build?

**A.** The parameters are rough values for a compressively strained germanium quantum well between germanium-rich SiGe barriers, a structure used for hole channels and spin devices. The assumption such a well breaks most clearly is complete separation of light holes, which costs the 28% found above. Its walls are also not infinitely high. For a rough barrier of 100 meV, the heavy hole penetrates about 1.4 nm per side. Widening the hard-wall well by that much on each side would lower the mixing subtraction from 5.13 to 4.63, but this does not estimate the real change. Finite walls also lower the light-hole subbands, which reduces the energy denominators and acts the other way. Suppose both hole edges in the barrier lie at 100 meV and the band parameters are the same in both materials. The second light-hole subband then drops from 178 to about 96 meV, just below the barrier top. The second-order sum, with unbound light-hole states included, rises from 5.13 to about 6.8, so $g$ at low field falls from 15.27 to about 13.6, without the cubic term. An error of 0.1 in $\kappa$ moves $g$ by 0.6. Gate electric fields and the mixing with the split-off band caused by strain and confinement are left out and not sized here, so about 15 is the estimate of a hard-wall model, not a measured g factor.

The finite split-off energy of 290 meV matters little to the Zeeman levels themselves. In the unstrained edge it shifts the light pair by 0.45 μeV at 1 T. The heavy pair has no $J=1/2$ partner with the same $m$ and is unaffected.

For a single hole, or a channel so dilute that its levels are mostly empty, temperature decides how the splitting affects level populations. At 4 K, $k_BT=0.345$ meV is well below 0.855 meV, and the lower level is clearly favoured. At 300 K, $k_BT=25.9$ meV is about thirty times the splitting, and the two levels are almost equally occupied. In a channel whose Fermi level lies well above both levels, both are nearly full even at 4 K, and the splitting hardly changes their populations.

## Computed results

```
INPUTS (rough typical strained Ge well)
gamma1, gamma2, gamma3 = 13.4, 4.2, 5.7 (no unit)
kappa = 3.4, q = 0.07 (no unit)
well width = 16.0 nm; field = 1.0 T
strain splitting = 50.0 meV; split-off = 290 meV
barrier offset = 100 meV
ZEEMAN OPERATOR ALONE
Bohr magneton = 0.057884 meV/T
four levels = -0.5904, -0.1968, 0.1968, 0.5904 meV
m=+-3/2 splitting = 1.1808 meV
m=+-1/2 splitting = 0.3936 meV
heavy-hole splitting/(muB B) = 20.400
free-atom factor from L+2S = 1.3333
ONE REMOTE S BAND, model test
E_P = 20.0 eV, E_g = 1.0 eV, split-off = 0.5 eV
kappa from formula = 3.0000; test field = 1.0 mT
eight-band levels/(muB B) = -92.544, -55.137, 5.804, 5.878
largest mismatch = 0.00104 muB B
mismatch if kappa is raised by 1/3 = 0.718 muB B
STRAINED WELL, field along growth axis
HH subband 1 = 7.34 meV
LH subband 1 = 82.02 meV
LH subband 2 = 178.09 meV
|<2|kz|1>| = 0.1667 1/nm
second-order mixing reduction of g = 5.131
g, leading minus reduction = 15.269
g, full diagonalization at 0.01 T = 15.264
g, full diagonalization at 1 T = 14.777
splitting, full, at 1 T = 0.8553 meV
g, full, 0.01 T, strain splitting 50 eV (limit test) = 20.379
OTHER NEGLECTED EFFECTS
cubic term adds to g = 0.945
g, full with cubic term at 1 T = 15.721
barrier penetration depth per side = 1.43 nm
mixing reduction in widened well = 4.626
split-off shift of light pair = 0.447 ueV
in-plane-field HH splitting = 0.0366 ueV
kT at 4 K = 0.3447 meV; at 300 K = 25.85 meV
unstrained bulk, kz=0, lowest four hole levels = 0.2526, 0.3179, 0.3830, 0.5473 meV
```
